# Traps per unit dislocation length from germanium-on-silicon dark current

## Problem

Four germanium p-i-n diodes on silicon share one layer design but differ in threading-dislocation density \(D\), counted per unit wafer area. At 300 K and reverse voltage \(V_R=1\) V their dark current densities are:

| \(D\) (\(10^7\) cm\(^{-2}\)) | \(J\) (mA/cm\(^2\)) |
|---|---|
| 1 | 2.1 |
| 3 | 3.9 |
| 6 | 7.2 |
| 10 | 10.9 |

These are illustrative readings, not measurements. The intrinsic layer has thickness \(W=1000\) nm, and both contacts are doped to \(N=10^{18}\) cm\(^{-3}\). Rough germanium parameters are a gap of 0.66 eV, band densities of states \(N_c=10^{19}\) and \(N_v=5\times10^{18}\) cm\(^{-3}\), and relative permittivity \(\varepsilon=16\).

Assume that each dislocation runs straight along the growth axis and carries \(N_l\) independent traps per unit length, with their level at the intrinsic level. Electrons and holes have the same capture cross-section \(\sigma\) and thermal speed \(v=2\times10^7\) cm/s.

(a) What does the slope \(S=dJ/dD\) determine without knowledge of \(\sigma\)?
(b) Find \(N_l\) for \(\sigma=1\) nm\(^2\).
(c) Which neglected effects could change the answer substantially?

The algebra uses atomic units, so \(e=1\); \(kT\) is the thermal energy.

## Hints

1. In a depleted region a trap must emit an electron and a hole in turn. Detailed balance relates each emission rate to a capture coefficient.
2. Carriers spill from the contacts into the intrinsic layer. Where either density greatly exceeds \(n_i\), generation is suppressed, so the generating width differs from \(W\).
3. Write the current due to one dislocation as a number of traps times a rate. A background current independent of \(D\) disappears on differentiation.
4. Look at how \(N_l\) and \(\sigma\) enter the slope before inserting a value for either.

## Solution

### 1. Pair generation by one trap

Let \(f\) be the probability that the trap holds an electron, \(n,p\) the free-carrier densities and \(c_n,c_p\) the capture coefficients. An empty trap fills by electron capture, at rate \(c_nn\), or by hole emission, at rate \(e_p\). A full trap empties by hole capture, at rate \(c_pp\), or by electron emission, at rate \(e_n\).

At equilibrium, electron capture and emission balance separately:
\[
c_nn(1-f)=e_nf .
\]
For a non-degenerate trap level \(E_t\), \((1-f)/f=e^{(E_t-E_F)/kT}\), while \(n=n_ie^{(E_F-E_i)/kT}\). Their product is independent of the Fermi level \(E_F\). The same argument for holes gives
\[
e_n=c_nn_ie^d,\qquad e_p=c_pn_ie^{-d},\qquad d=\frac{E_t-E_i}{kT}.
\]
Away from equilibrium these emission rates are retained. In steady state, total filling equals total emptying:
\[
(c_nn+e_p)(1-f)=(c_pp+e_n)f,
\]
\[
f=\frac{c_nn+e_p}{c_nn+e_p+c_pp+e_n}.
\]
The net pair generation rate equals the net electron emission rate:
\[
\begin{aligned}
g&=e_nf-c_nn(1-f)\\
&=\frac{e_n(c_nn+e_p)-c_nn(c_pp+e_n)}{c_nn+e_p+c_pp+e_n}\\
&=\frac{c_nc_p(n_i^2-np)}{c_nn+e_p+c_pp+e_n}.
\end{aligned}
\]
The last step cancels \(e_nc_nn\) and uses \(e_ne_p=c_nc_pn_i^2\).

For \(d=0\) and \(n,p\ll n_i\),
\[
g_0=n_i\frac{c_nc_p}{c_n+c_p}.
\]
Equivalently, \(1/g_0=1/e_n+1/e_p\): the mean cycle time is the sum of two waiting times, and the slower emission dominates if the coefficients differ greatly. Here \(c_n=c_p=\sigma v\), so \(g_0=n_i\sigma v/2\).

### 2. The generation width

Let \(z\) increase towards the n contact and let \(\psi\) be the electrostatic potential. In reverse bias,
\[
n=n_ie^{(\psi-\phi_n)/kT},\qquad p=n_ie^{(\phi_p-\psi)/kT},
\]
with \(\phi_n-\phi_p=V_R\). The quasi-Fermi potentials \(\phi_n,\phi_p\) are taken as constant. This is justified where it matters: the density needed to carry the largest current at a rough saturated drift speed is only \(5.6\times10^{-4}n_i\). Where \(n\) or \(p\) reaches \(n_i\), the net current is therefore a small difference between much larger drift and diffusion currents.

In this approximation \(np=n_i^2e^{-V_R/kT}\), which is negligible beside \(n_i^2\) because \(V_R/kT\simeq39\). Carriers in transit make the true product in the middle of the layer much larger than this, but at the drift speed just used it stays below \(10^{-6}n_i^2\) and can still be neglected. Define
\[
W_g=\int\frac{g}{g_0}\,dz,\qquad
\frac{g}{g_0}=\frac{1}{1+\dfrac{c_nn+c_pp}{(c_n+c_p)n_i}} .
\]

Suppose that the field has constant magnitude \(F\) around the points \(z_n\), where \(n=n_i\), and \(z_p\), where \(p=n_i\), and between them. The potential difference between these points is \(V_R\), hence \(z_n-z_p=V_R/F\).

Near the n side \(p\) is negligible and \(n=n_ie^{F(z-z_n)/kT}\). With \(r=c_p/c_n\), set \(y=F(z-z_n)/kT-\ln(1+r)\). Starting from a point \(z_0\) well inside the depleted region,
\[
\int_{z_0}^{\infty}\frac{g}{g_0}dz
=\frac{kT}{F}\int_{y_0}^{\infty}\frac{dy}{1+e^y}
=\frac{kT}{F}\ln(1+e^{-y_0}).
\]
Since \(-y_0\gg1\), this equals \(z_n-z_0+(kT/F)\ln(1+r)\). The infinite upper limit is harmless because the integrand has died out before the contact.

The p side gives the same expression with \(r\) replaced by \(1/r\). Adding both parts,
\[
W_g=\frac{V_R+kT\ln[(1+r)(1+1/r)]}{F}.
\]
For equal coefficients the logarithm is \(\ln4\). The formula requires \(V_R\gg kT\); it must not be continued to zero bias, where the net generation vanishes.

### 3. The field in the intrinsic layer

The field is not \(V_R/W\), because part of the built-in voltage also falls across the layer. Let \(\mathcal E=d\psi/dz\). On the n half of an undoped layer, Poisson's equation is \(d\mathcal E/dz=4\pi n/\varepsilon\). Using \(dn=n\,d\psi/kT\),
\[
\mathcal E\,d\mathcal E=\frac{4\pi n}{\varepsilon}d\psi=\frac{4\pi kT}{\varepsilon}dn .
\]
Integration from the centre, where \(\mathcal E=F\) and \(n\) is negligible, gives
\[
\mathcal E^2=F^2\left(1+\frac n{n_F}\right),\qquad
n_F=\frac{\varepsilon F^2}{8\pi kT}.
\]
In the contact, \(n\) is replaced by \(n-N\) in Poisson's equation. Integration from its neutral interior gives
\[
\mathcal E^2=\frac{8\pi kT}{\varepsilon}\left[n-N-N\ln(n/N)\right].
\]
Equating the two fields at the interface gives the density there, \(n_b=Ne^{-1-n_F/N}\).

The distance from \(z_n\) to the interface follows from \(dz=kT\,dn/(n\mathcal E)\). With \(u=n/n_F\),
\[
\int\frac{du}{u\sqrt{1+u}}=-2\,\mathrm{arsinh}(u^{-1/2}).
\]
The p side contributes the same distance, so
\[
FW=V_R+4kT\left[\mathrm{arsinh}\sqrt{\frac{n_F}{n_i}}-\mathrm{arsinh}\sqrt{\frac{n_F}{n_b}}\right].
\]
This equation can be iterated for \(F\).

The intrinsic density is
\[
n_i=\sqrt{N_cN_v}\,e^{-0.66/(2\times0.02585)}=2.02\times10^{13}\ \text{cm}^{-3}.
\]
At the solution, \(n_F\simeq3.5\times10^{16}\) and \(n_b\simeq3.6\times10^{17}\) cm\(^{-3}\). The two inverse hyperbolic sines are about 4.42 and 0.31, so
\[
FW\simeq1+4(0.02585)(4.11)=1.425\ \text{V}.
\]
A numerical solution of Poisson's equation through the layer and both contacts gives \(F=0.01426\) MV/cm, in agreement. Thus
\[
W_g=\frac{1\ \text{V}}F+\frac{kT\ln4}{F}\simeq701+25=726\ \text{nm}.
\]
Direct integration of the trap rate over the numerical carrier profile gives 726.0 nm, against 726.2 nm from the formula. About 27% of the nominal layer thickness is lost to spill-over. At larger reverse voltage \(V_R\) dominates both \(FW\) and \(FW_g\), so \(W_g/W\) rises towards one. One is not a strict limit: depletion of the contacts would eventually take the ratio above it, but here only at fields beyond breakdown.

### 4. From one line to the slope

An upright line contains \(N_lW_g\) effective traps in the generating region. There are \(D\) lines per unit area, and each generated pair sends one electronic charge through the external circuit. Hence
\[
J=J_0+D N_lW_g\frac{n_i\sigma v}{2}.
\]
If \(J_0\), \(N_l\) and \(W_g\) do not vary with \(D\), differentiation gives
\[
S=\frac{N_lW_gn_i\sigma v}{2},\qquad
N_l\sigma=\frac{2S}{n_iW_gv}.
\]
This answers (a): with \(n_i\), \(W_g\) and \(v\) known, the slope determines the product \(N_l\sigma\), not \(N_l\) separately. Few strong traps and many weak traps can give the same current. To restore ordinary units, replace \(S\) by \(S/e\).

### 5. The numbers

The mean density is \(5\times10^7\) cm\(^{-2}\) and the mean current density is 6.025 mA/cm\(^2\). With \(D\) in units of \(10^7\) cm\(^{-2}\), the least-squares sums are
\[
\sum(D-\bar D)(J-\bar J)=45.5,\qquad \sum(D-\bar D)^2=46.
\]
The slope is therefore 0.989 mA/cm\(^2\) per \(10^7\) cm\(^{-2}\), or 98.9 pA per dislocation. Its standard error from the scatter is 2.6 pA. The intercept is 1.08 mA/cm\(^2\).

Dividing by the electronic charge gives \(S/e=6.17\times10^8\) s\(^{-1}\). For \(\sigma=1\) nm\(^2\), \(\sigma v=2\times10^{-7}\) cm\(^3\)/s, and
\[
\begin{aligned}
N_l&=\frac{2(6.17\times10^8)}{(2.02\times10^{13})(7.26\times10^{-5})(2\times10^{-7})}\ \text{cm}^{-1}\\
&\simeq0.42\ \text{nm}^{-1}=0.042\ \text{Å}^{-1}.
\end{aligned}
\]
This answers (b). The fit alone contributes an uncertainty of 0.01 nm\(^{-1}\); it says nothing about the uncertainty in \(\sigma\) or in the model.

As a check on scale, one line has about \(0.42\times726\simeq305\) effective traps. Each generates \(2.02\times10^6\) pairs per second, which together carry about 99 pA.

The mean trap spacing is 2.4 nm. A rough core period of 0.40 nm then means one trap in about six periods. If there can be at most one trap per period, \(N_l\le2.5\) nm\(^{-1}\), and the inferred product \(N_l\sigma=0.42\) nm requires \(\sigma\ge0.17\) nm\(^2\). A cross-section of 0.1 nm\(^2\) would need 4.2 traps per nm and violate this ceiling; 10 nm\(^2\) would need only 0.042 per nm. The bound inherits all the model's other assumptions.

### 6. What could change the answer

The factors below multiply the inferred \(N_l\), with the measured slope and all other settings fixed. They are separate estimates and should not simply be multiplied together.

**Trap level.** For equal capture coefficients in depletion, \(1/e_n+1/e_p=2\cosh d/(n_i\sigma v)\). The rate falls by \(\cosh d\), so at fixed \(W_g\) the inferred number rises by that factor, which is 3.5 for an offset of 0.05 eV. The larger total emission rate also lets generation persist to higher carrier densities: in the suppression factor \(n_i\) is replaced by \(n_i\cosh d\), which adds \(2kT\ln(\cosh d)/F\) to \(W_g\). That is about 6% here and lowers the factor to 3.3. The exact middle of the gap differs slightly from the intrinsic level because \(N_c\ne N_v\), but this gives only 1.06.

**Intrinsic density.** Since \(N_l\propto1/n_i\), a rough strain-induced gap reduction of 0.02 eV gives a factor \(e^{-0.02/(2kT)}=0.68\). A diode 10 K hotter than assumed gives 0.63 at fixed gap. Temperature must therefore be known at the junction.

**Field-enhanced emission.** A carrier can be thermally excited part of the way and tunnel through the remaining barrier. Weighting the semiclassical transmission at energy \(E\) below the band edge by the thermal factor gives a simple estimate of the relative increase
\[
\Gamma=\int_0^{\Delta E}\frac{dE}{kT}\exp\left[\frac E{kT}-\frac{4\sqrt{2m}\,E^{3/2}}{3F}\right].
\]
For \(\Delta E=0.33\) eV and a rough mass \(m=0.10\) electron masses, \(\Gamma\simeq0.33\). If both emissions increased by this amount, the factor would be \(1/(1+\Gamma)=0.75\).

In so weak a field this estimate is too large. It adds tunnelling below the band edge but leaves the contribution from above the edge unchanged, although the field reduces it. For a uniform field the exact thermal carrier density at a point exceeds the classical one only by the factor \(\exp[F^2/(24m(kT)^3)]\), which is 1.004 here. If emission follows this local density, the correction is negligible.

If the emitted carrier leaves an attractive charge, its potential energy \(-1/(\varepsilon x)-Fx\) has a maximum at \(x=1/\sqrt{\varepsilon F}\), lying \(2\sqrt{F/\varepsilon}\) below the band edge. This Poole-Frenkel lowering is 0.023 eV here. If it accelerates only one of the two emissions, and by the full amount in every direction, the factor is 0.71. The barrier is in fact lowered only on the side towards which the field pulls the carrier, and most strongly along the field; averaging over directions gives about 0.85.

**Layer and carrier details.** A residual donor density of \(10^{15}\) cm\(^{-3}\) changes the result by 2.5%. The effect grows quickly with doping, because part of the layer is then no longer depleted: the factor is about 1.25 at \(3\times10^{15}\) and 2.3 at \(10^{16}\) cm\(^{-3}\). The background doping of a real layer must therefore be known. The charge of half-filled traps at the largest \(D\) changes it by about 0.1%. Averaging electron speed over an anisotropic valley, and using a separate hole mass, gives a factor 0.86.

The largest field, near a contact, is about 0.05 MV/cm, below a rough germanium breakdown field of 0.1 MV/cm. The semiclassical exponent for band-to-band tunnelling at the central field is about 510, so that current is negligible there.

**Comparison with real diodes.** Dislocation densities around \(10^7\) cm\(^{-2}\) and dark currents of several mA/cm\(^2\) are plausible for germanium on silicon, as rough magnitudes. The contacts here are simplified: a real diode may have a silicon contact, heavier doping and unequal sides. The assumed cross-section is a choice, not an established property of every dislocation. Real samples can also break the assumption of constant \(J_0\), for instance if a change in growth or annealing alters point defects as well as \(D\). If \(J_0\) rises with slope \(\beta\), then \(S\) must be replaced by \(S-\beta\); a 20% contribution to the measured slope lowers \(N_l\) by 20%. A straight plot cannot by itself exclude this.

## Variation 1: inclined lines and unequal capture

Keep the measured slope and field, but incline every line by \(\theta=35.26^\circ\) to the growth axis. Let \(c_n=10^{-7}\) and \(c_p=2\times10^{-7}\) cm\(^3\)/s.

A depth \(dz\) now contains a line length \(dz/\cos\theta\). The count \(D\) per wafer area is unchanged, so
\[
S=\frac{N_lW_g}{\cos\theta}\,\frac{n_ic_nc_p}{c_n+c_p},
\]
\[
N_l=\frac{S\cos\theta\,(c_n+c_p)}{n_iW_gc_nc_p}.
\]
With \(r=2\), the logarithm in \(W_g\) is \(\ln4.5\), giving \(W_g\simeq728\) nm. Relative to the main example, inclination contributes 0.8165, the slower combined capture contributes 1.5, and the width contributes 0.997. Thus \(N_l\simeq0.51\) nm\(^{-1}\).

This general formula was tested on synthetic diodes with the same angle and coefficients. Discrete traps were placed along the lines at 0.400 nm\(^{-1}\), for \(D\) between \(10^7\) and \(5\times10^7\) cm\(^{-2}\), with a constant background of 1 mA/cm\(^2\). The average charge of fully depleted traps, spread uniformly through the intrinsic layer, was included in Poisson's equation at each density. The fitted slope returned 0.399 nm\(^{-1}\).

## Variation 2: traps that repel one another

Return to upright lines and equal capture, but let each trap be neutral when empty and negative when full. Occupied neighbours raise its electron energy by \(\phi\). With capture coefficients fixed, this is a level offset \(d=\phi/kT\), so in depletion
\[
f=\frac{e_p}{e_n+e_p}=\frac1{1+e^{2\phi/kT}},\qquad
g=\frac{g_0}{\cosh(\phi/kT)}.
\]

In a mean-field estimate every neighbour carries its average charge \(-f\). For a trap halfway along the generating region, neighbours lie at distances \(k/N_l\) on both sides, hence
\[
\phi=f\,\frac{2N_l}{\varepsilon}\sum_{k=1}^{N_lW_g/2}\frac1k .
\]
If the change in \(W_g\) is neglected, which is itself an approximation at the level of roughly 10%, the measured slope fixes \(N_l/\cosh(\phi/kT)=0.42\) nm\(^{-1}\). Solving these relations together gives \(\phi=0.045\) eV, \(f=0.03\) and a correction factor 2.9, or \(N_l\simeq1.2\) nm\(^{-1}\).

The low occupancy does not make the effect small. The levels have moved upward, so hole emission, which refills the trap with an electron, has become the slow step. Because the shift arises within each line, it leaves \(J\) very nearly proportional to \(D\) apart from the background, and linearity does not reveal it.

The factor is rough. Two charges closer than about 3.5 nm repel by more than \(kT\), so they avoid each other in a way that mean field omits; the midpoint shift has also been applied to the whole line. The estimate nevertheless shows that the charge states of the traps matter far more to this inference than the 2.6% fitting error. The numerical output below lists many, but not all, of the individual factors.

## Calculated quantities

```
temperature 300 K; kT 0.02585 eV; gap 0.66 eV
band densities Nc 1.0e+19, Nv 5.0e+18 cm^-3
intrinsic density 2.022e+13 cm^-3; relative permittivity 16.0
reverse voltage 1.0 V; intrinsic layer 1000 nm
contacts 100 nm, doping 1.0e+18 cm^-3
cross-section 1.00 nm^2; speed 2.0e+07 cm/s
capture coefficient 2.00e-07 cm^3/s
reading: D 1.0e+07 cm^-2, J 2.1 mA/cm^2
reading: D 3.0e+07 cm^-2, J 3.9 mA/cm^2
reading: D 6.0e+07 cm^-2, J 7.2 mA/cm^2
reading: D 1.0e+08 cm^-2, J 10.9 mA/cm^2
slope 98.91 pA per dislocation
slope standard error 2.60 pA per dislocation
intercept 1.079 mA/cm^2
field at centre 0.01426 MV/cm
generation width, numerical 726.0 nm
generation width, formula 726.2 nm
pair rate per depleted trap 2.022e+06 s^-1
RESULT N_l 0.4206 per nm = 0.04206 per angstrom
N_l standard error from fit alone 0.0110 per nm
mean trap spacing 2.38 nm
slope-determined product N_l sigma 0.4206 nm
for sigma 0.1 nm^2: N_l 4.2060 per nm
for sigma 1.0 nm^2: N_l 0.4206 per nm
for sigma 10.0 nm^2: N_l 0.0421 per nm
core period 0.40 nm; ceiling 2.50 per nm
fraction of core periods with a trap 0.1682
minimum sigma from ceiling 0.1682 nm^2
end-to-end test: true 0.4000, found 0.3992 per nm
Factors below multiply the inferred N_l, one effect at a time
nominal layer width used for W_g: 0.7260
residual doping 1e15 cm^-3: 1.0247
trap charge at largest D: 1.0011
level offset 0.05 eV: 3.531
exact midgap, not intrinsic level: 1.0607
trap tunnelling, mass 0.10 m_e: 0.7542
Poole-Frenkel lowering 0.0227 eV, one carrier: 0.7081
acceptor-line repulsion: 2.9118
  its level shift 0.0448 eV; occupancy 0.0304
strain gap reduction 0.02 eV: 0.6792
device 10 K hotter, fixed gap: 0.6307
mass-based speeds 3.05e+07, 1.87e+07 cm/s: 0.8616
line inclination 35.26 degrees: 0.8165
band tunnelling exponent, mass 0.04 m_e: 513.5
peak field 0.0458 MV/cm; with residual doping 0.0472 MV/cm
contact degeneracy correction 0.0707 kT
transit density / intrinsic density 5.61e-04
contact diffusion current 0.1693 mA/cm^2
```
